# Energy Stored in an Output Capacitance That Falls with Voltage: test program

```python
# Result under test: if the differential output capacitance dQ/dv is
#     C(v) = C_f * sqrt(V / v),   C_f = capacitance at the final voltage V,
# then charging from 0 to V stores E = (2/3) * C_f * V**2.
# Also tested: charge, resistive losses, field energy of a depletion layer,
# and the correction due to a built-in potential phi.
# Circuit units: V, pF, kOhm, ns, pC, pJ.  Depletion layer: SI units.
import numpy as np
from scipy.integrate import quad, solve_ivp
from scipy.constants import e as q_e, epsilon_0

V_final = 400.0      # V
C_final = 100.0      # pF
f_switch = 100e3     # Hz


def capacitance(v):
    return C_final * np.sqrt(V_final / v)


def integral(func, a, b):
    return quad(func, a, b, epsabs=0.0, epsrel=1e-10, limit=200)[0]


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# Energy and charge from their definitions, against the closed forms
E_formula = 2.0 / 3.0 * C_final * V_final**2
Q_formula = 2.0 * C_final * V_final
E_quad = integral(lambda v: v * capacitance(v), 0.0, V_final)
Q_quad = integral(capacitance, 0.0, V_final)
assert close(E_quad, E_formula, 1e-8)
assert close(Q_quad, Q_formula, 1e-8)
C_energy = 2.0 * E_quad / V_final**2
C_charge = Q_quad / V_final
assert close(C_energy, 4.0 / 3.0 * C_final, 1e-8)
assert close(C_charge, 2.0 * C_final, 1e-8)
E_half = 0.5 * C_final * V_final**2

# Same device at several voltages: energy must grow as voltage**1.5
table = []
for v_end in (100.0, 200.0, 400.0):
    energy = integral(lambda v: v * capacitance(v), 0.0, v_end)
    assert close(energy, 2.0 / 3.0 * capacitance(v_end) * v_end**2, 1e-8)
    assert close(energy / E_quad, (v_end / V_final)**1.5, 1e-8)
    table.append((v_end, capacitance(v_end), energy))


# Time-domain charging and discharging through a resistive path
def simulate(resistance, supply, v_start, t_end):
    def rates(t, y):
        v = max(y[0], 1e-300)
        current = (supply - v) / resistance(v)
        return [current / capacitance(v),
                current**2 * resistance(v),
                supply * current]
    sol = solve_ivp(rates, (0.0, t_end), [v_start, 0.0, 0.0],
                    method="LSODA", rtol=1e-9, atol=[1e-13, 1e-3, 1e-3])
    assert sol.success
    return sol.y[:, -1]


paths = {"constant R": lambda v: 0.01,
         "voltage-dependent R": lambda v: 0.01 * (1.0 + 2.0 * v / V_final)}
balance = []
for name, path in paths.items():
    # a tiny starting voltage avoids the infinite capacitance at v = 0;
    # it leaves out a fraction 1e-6 of the charge
    v_end, loss_up, supplied = simulate(path, V_final, 1e-12 * V_final, 100.0)
    v_low, loss_down, _ = simulate(path, 0.0, V_final, 3000.0)
    assert close(v_end, V_final, 1e-6)
    assert v_low < 1e-3
    assert close(supplied, 2.0 * C_final * V_final**2, 1e-5)
    assert close(loss_up, 4.0 / 3.0 * C_final * V_final**2, 1e-5)
    assert close(supplied - loss_up, E_formula, 1e-5)
    assert close(loss_down, E_formula, 1e-5)
    balance.append((name, supplied, loss_up, loss_down))

# One-sided uniformly doped depletion layer, built-in potential neglected
eps = 10.0 * epsilon_0     # F/m
doping = 1e22              # 1/m^3
area = 1e-6                # m^2


def width(v):
    return np.sqrt(2.0 * eps * v / (q_e * doping))


def layer_charge(v):
    return area * q_e * doping * width(v)


W = width(V_final)


def field(x):
    return q_e * doping * (W - x) / eps


assert close(integral(field, 0.0, W), V_final, 1e-9)
dv = 0.1
C_layer = (layer_charge(V_final + dv) - layer_charge(V_final - dv)) / (2 * dv)
assert close(C_layer, eps * area / W, 1e-6)
C_quarter = (layer_charge(100.0 + dv) - layer_charge(100.0 - dv)) / (2 * dv)
assert close(C_quarter / C_layer, 2.0, 1e-5)
U_layer = area * integral(lambda x: 0.5 * eps * field(x)**2, 0.0, W)
assert close(U_layer, area * q_e**2 * doping**2 * W**3 / (6 * eps), 1e-9)
layer_ratio = U_layer / (C_layer * V_final**2)
assert close(layer_ratio, 2.0 / 3.0, 1e-6)

# Built-in potential: prefactor E / (C_f V^2)
phi = 1.5   # V


def prefactor_formula(x):
    return (2.0 / 3.0 * (1 + x)**2 - 2 * x * (1 + x)
            + 4.0 / 3.0 * x**1.5 * np.sqrt(1 + x))


def prefactor_quad(v_end, built_in):
    return integral(lambda v: v * np.sqrt((v_end + built_in)
                                          / (v + built_in)),
                    0.0, v_end) / v_end**2


prefactors = []
for v_end in (400.0, 10.0):
    value = prefactor_quad(v_end, phi)
    assert close(value, prefactor_formula(phi / v_end), 1e-8)
    assert value < 2.0 / 3.0
    prefactors.append((v_end, value))
assert close(prefactor_quad(V_final, 1e-4), 2.0 / 3.0, 1e-6)

print(f"Final voltage V = {V_final:.0f} V")
print(f"Capacitance at V, C_f = {C_final:.0f} pF")
print(f"Switching frequency = {f_switch / 1e3:.0f} kHz")
print(f"Stored energy, quadrature = {E_quad * 1e-6:.4f} uJ")
print(f"Stored energy, (2/3) C_f V^2 = {E_formula * 1e-6:.4f} uJ")
print(f"Stored energy in joules = {E_quad * 1e-12:.4e} J")
print(f"(1/2) C_f V^2 = {E_half * 1e-6:.4f} uJ")
print(f"Error of (1/2) C_f V^2 = {100 * (E_half / E_quad - 1):.1f} %")
print(f"Stored charge = {Q_quad * 1e-3:.3f} nC")
print(f"Energy-equivalent capacitance = {C_energy:.2f} pF")
print(f"Charge-equivalent capacitance = {C_charge:.2f} pF")
print(f"Loss f*E = {f_switch * E_quad * 1e-12:.4f} W")
for v_end, cap, energy in table:
    print(f"Same device at {v_end:.0f} V: C = {cap:.2f} pF, "
          f"E = {energy * 1e-6:.4f} uJ")
for name, supplied, up, down in balance:
    print(f"{name}: supplied {supplied * 1e-6:.3f} uJ, "
          f"charging loss {up * 1e-6:.3f} uJ, "
          f"discharge heat {down * 1e-6:.3f} uJ")
print(f"Layer relative permittivity = {eps / epsilon_0:.0f} (no unit)")
print(f"Layer doping = {doping * 1e-6:.1e} cm^-3")
print(f"Layer area = {area * 1e6:.1f} mm^2")
print(f"Layer width at V = {W * 1e6:.3f} um")
print(f"Layer peak field = {field(0.0) * 1e-8:.3f} MV/cm")
print(f"Layer capacitance at V = {C_layer * 1e12:.3f} pF")
print(f"Layer field energy = {U_layer * 1e6:.4f} uJ")
print(f"Layer energy/(C V^2) = {layer_ratio:.5f} (no unit)")
print(f"Built-in potential = {phi:.1f} V")
for v_end, value in prefactors:
    print(f"With built-in potential at {v_end:.0f} V: E/(C_f V^2) = "
          f"{value:.5f}, change from 2/3 = {100 * (1.5 * value - 1):.2f} %")
print("ALL CHECKS PASSED")
```

Printed output:

```
Final voltage V = 400 V
Capacitance at V, C_f = 100 pF
Switching frequency = 100 kHz
Stored energy, quadrature = 10.6667 uJ
Stored energy, (2/3) C_f V^2 = 10.6667 uJ
Stored energy in joules = 1.0667e-05 J
(1/2) C_f V^2 = 8.0000 uJ
Error of (1/2) C_f V^2 = -25.0 %
Stored charge = 80.000 nC
Energy-equivalent capacitance = 133.33 pF
Charge-equivalent capacitance = 200.00 pF
Loss f*E = 1.0667 W
Same device at 100 V: C = 200.00 pF, E = 1.3333 uJ
Same device at 200 V: C = 141.42 pF, E = 3.7712 uJ
Same device at 400 V: C = 100.00 pF, E = 10.6667 uJ
constant R: supplied 32.000 uJ, charging loss 21.333 uJ, discharge heat 10.667 uJ
voltage-dependent R: supplied 32.000 uJ, charging loss 21.333 uJ, discharge heat 10.667 uJ
Layer relative permittivity = 10 (no unit)
Layer doping = 1.0e+16 cm^-3
Layer area = 1.0 mm^2
Layer width at V = 6.649 um
Layer peak field = 1.203 MV/cm
Layer capacitance at V = 13.316 pF
Layer field energy = 1.4204 uJ
Layer energy/(C V^2) = 0.66667 (no unit)
Built-in potential = 1.5 V
With built-in potential at 400 V: E/(C_f V^2) = 0.66445, change from 2/3 = -0.33 %
With built-in potential at 10 V: E/(C_f V^2) = 0.61973, change from 2/3 = -7.04 %
ALL CHECKS PASSED
```
